# Isotropic etching of a hemispherical bump on a flat surface: test program

```python
"""
Isotropic etching of a hemispherical bump (radius R) on a flat surface.
Result under test, with d the recession of the open flat and H the bump
height above that receding flat:
    H = R                      for d <= R
    H = d - sqrt(d^2 - R^2)    for d >= R
Coordinates: rho = distance from the axis, z = height above the original flat.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

R = 5.0                # bump radius
per_cycle = 0.05       # depth removed per etch cycle, rough typical value
film = 20.0            # initial film thickness under the flat
target = 1.0           # wanted bump height


def height_law(d):
    return R if d <= R else d - np.sqrt(d * d - R * R)


def profile_law(rho, d):
    if rho >= R:
        return -d
    if rho < R - d:
        return np.sqrt((R - d)**2 - rho**2)
    return -np.sqrt(d * d - (R - rho)**2)


# --- Definition: solid survives where its distance to the gas exceeds d ---
angle = np.linspace(0.0, np.pi / 2, 20001)
flat_rho = np.linspace(R, 4 * R, 20001)
surface_rho = np.concatenate([R * np.sin(angle), flat_rho])
surface_z = np.concatenate([R * np.cos(angle), np.zeros_like(flat_rho)])


def distance_to_gas(rho, z):
    return np.sqrt(np.min((surface_rho - rho)**2 + (surface_z - z)**2))


def etched_surface(rho, d):
    start = np.sqrt(max(R * R - rho * rho, 0.0))
    return brentq(lambda z: distance_to_gas(rho, z) - d,
                  -d - 1.0, start, xtol=1e-10)


depth_target = (R**2 + target**2) / (2 * target)
worst_profile = 0.0
worst_height = 0.0
for d in (1.0, 2.5, 4.0, 6.0, 10.0, depth_target):
    for rho in (0.0, 0.7, 1.9, 3.3, 4.6, 5.5, 7.0):
        error = abs(etched_surface(rho, d) - profile_law(rho, d))
        worst_profile = max(worst_profile, error)
    found = etched_surface(0.0, d) - etched_surface(1.5 * R, d)
    worst_height = max(worst_height, abs(found - height_law(d)))
assert worst_profile < 1e-4
assert worst_height < 1e-4

# Inverse law and tip slope, checked on the surface found by distance search
height_found = (etched_surface(0.0, depth_target)
                - etched_surface(1.5 * R, depth_target))
assert abs(height_found - target) < 1e-4
tip_slope = R / np.sqrt(depth_target**2 - R**2)
small = 0.01
slope_found = (etched_surface(0.0, depth_target)
               - etched_surface(small, depth_target)) / small
assert abs(slope_found - tip_slope) < 0.005

# Large-depth limit: relative error of R^2/(2d) must fall as 1/d^2
far_errors = []
for d in (50.0, 100.0):
    far_height = etched_surface(0.0, d) + d
    far_errors.append(1 - R**2 / (2 * d) / far_height)
assert 3.5 < far_errors[0] / far_errors[1] < 4.5


# --- Independent march of the front equation from the hemisphere ---
def march(curvature_length, stops):
    """Rate along the normal = 1 + curvature_length * (sum of curvatures)."""
    dx, step = 0.01, 0.000625
    rho = np.arange(1001) * dx
    z = np.sqrt(np.maximum(R * R - rho**2, 0.0))
    wanted = {int(round(d / step)): d for d in stops}
    heights = {}
    for k in range(1, max(wanted) + 1):
        diff = np.diff(z) / dx
        left = np.concatenate([[-diff[0]], diff])
        right = np.concatenate([diff, [0.0]])
        steep = np.maximum(np.maximum(left, 0)**2, np.minimum(right, 0)**2)
        rate = np.sqrt(1 + steep)
        if curvature_length > 0:
            second = (right - left) / dx
            slope = 0.5 * (right + left)
            ring = np.empty_like(z)
            ring[0] = second[0]
            ring[1:] = slope[1:] / rho[1:]
            rate = rate - curvature_length * (second / (1 + slope**2) + ring)
        z = z - step * rate
        if k in wanted:
            heights[wanted[k]] = z[0] - z[-1]
    return heights


stops = (0.5 * R, R, 2 * R, depth_target)
plain = march(0.0, stops)
curved = march(per_cycle / 2, stops)
# First-order grid: errors of a few grid steps (0.01 nm) are expected.
# At d = R the ideal tip is a needle that no grid resolves: no test there.
assert abs(plain[0.5 * R] - height_law(0.5 * R)) < 0.05
for d in (2 * R, depth_target):
    assert abs(plain[d] / height_law(d) - 1) < 0.05

# Fixed volume per area and cycle on a sphere, cycle by cycle, down to d = R/2
radius = R
half_cycles = int(round(0.5 * R / per_cycle))
for _ in range(half_cycles):
    radius = (radius**3 - 3 * radius**2 * per_cycle)**(1 / 3)
balance_height = radius + half_cycles * per_cycle
assert abs(curved[0.5 * R] - balance_height) < 0.01
assert R - balance_height > 0.02

# --- Shadowing at the foot: trace rays from the flat beside the bump ---
u = (np.arange(1000) + 0.5) / 1000            # sin^2(polar angle), cosine law
phi = (np.arange(1000) + 0.5) * 2 * np.pi / 1000
foot = R * (1 + 1e-6)
toward = -foot * np.sqrt(u)[:, None] * -np.cos(phi)[None, :]
miss_squared = foot**2 - toward**2
blocked = (toward > 0) & (miss_squared < R**2)
open_fraction = 1 - blocked.mean()
assert abs(open_fraction - 0.5) < 0.005
exposure = 6.0                                # dose in saturation constants
short_flat = np.exp(-exposure)
short_foot = np.exp(-exposure * open_fraction)

# --- Capillary energy, granularity and gas mean free path ---
temperature = 573.0                           # K
surface_energy = 1.0                          # J/m2, rough
density = 3000.0                              # kg/m3, rough, amorphous Al2O3
molar_mass = 0.10196                          # kg/mol
unit_volume = molar_mass / density / const.N_A
thermal = const.k * temperature
capillary = 2 * surface_energy * unit_volume / (R * 1e-9)
unit_size = unit_volume**(1 / 3) * 1e9
pressure_torr = 0.1
molecule = 0.4e-9                             # m, rough collision diameter
free_path = thermal / (np.sqrt(2) * np.pi * molecule**2
                       * pressure_torr * const.torr)

print(f"Bump radius R: {R:.1f} nm")
print(f"Etch per cycle: {per_cycle:.3f} nm")
print(f"Initial film thickness: {film:.1f} nm")
print(f"Target height: {target:.1f} nm")
for d in (2.5, 5.0, 6.0, 7.5, 10.0, depth_target):
    print(f"Height law at d = {d:.1f} nm: {height_law(d):.3f} nm")
print(f"Cycles to d = R: {R / per_cycle:.0f}")
print(f"Recession needed for target: {depth_target:.2f} nm")
print(f"Cycles needed for target: {depth_target / per_cycle:.0f}")
print(f"Film left: {film - depth_target:.2f} nm")
print(f"Tip slope at target: {tip_slope:.4f}")
print(f"Tip slope angle: {np.degrees(np.arctan(tip_slope)):.2f} degrees")
print(f"R^2/(2d) at target: {R**2 / (2 * depth_target):.4f} nm")
half_depth = (R**2 + (target / 2)**2) / target
print(f"Recession for half the target height: {half_depth:.2f} nm")
print(f"Largest profile error, distance search: {worst_profile:.1e} nm")
print(f"Largest height error, distance search: {worst_height:.1e} nm")
print("Front march: height without / with curvature correction")
for d in stops:
    print(f"  d = {d:.1f} nm: {plain[d]:.3f} / {curved[d]:.3f} nm")
print(f"Sphere volume balance, height at d = R/2: {balance_height:.3f} nm")
print(f"Curvature length a/2: {per_cycle / 2:.3f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal / const.e:.4f} eV")
print(f"Surface energy (rough): {surface_energy:.1f} J/m2")
print(f"Density (rough): {density / 1000:.1f} g/cm3")
print(f"Volume per Al2O3 unit: {unit_volume * 1e27:.4f} nm3")
print(f"Capillary energy per unit at R: {capillary / const.e:.3f} eV")
print(f"Capillary energy / kT: {capillary / thermal:.2f}")
print(f"Size of Al2O3 unit: {unit_size:.3f} nm")
print(f"Target height / unit size: {target / unit_size:.2f}")
print(f"Pressure: {pressure_torr:.1f} Torr")
print(f"Collision diameter (rough): {molecule * 1e9:.1f} nm")
print(f"Gas mean free path: {free_path * 1e6:.0f} um")
print(f"Open flux fraction at foot: {open_fraction:.3f}")
print(f"Exposure in saturation constants: {exposure:.1f}")
print(f"Unreacted share on open flat: {100 * short_flat:.2f} percent")
print(f"Unreacted share at foot: {100 * short_foot:.2f} percent")
print("PASS")
```

Running it gives:

```
Bump radius R: 5.0 nm
Etch per cycle: 0.050 nm
Initial film thickness: 20.0 nm
Target height: 1.0 nm
Height law at d = 2.5 nm: 5.000 nm
Height law at d = 5.0 nm: 5.000 nm
Height law at d = 6.0 nm: 2.683 nm
Height law at d = 7.5 nm: 1.910 nm
Height law at d = 10.0 nm: 1.340 nm
Height law at d = 13.0 nm: 1.000 nm
Cycles to d = R: 100
Recession needed for target: 13.00 nm
Cycles needed for target: 260
Film left: 7.00 nm
Tip slope at target: 0.4167
Tip slope angle: 22.62 degrees
R^2/(2d) at target: 0.9615 nm
Recession for half the target height: 25.25 nm
Largest profile error, distance search: 3.1e-08 nm
Largest height error, distance search: 3.1e-08 nm
Front march: height without / with curvature correction
  d = 2.5 nm: 5.000 / 4.965 nm
  d = 5.0 nm: 4.770 / 4.295 nm
  d = 10.0 nm: 1.372 / 1.359 nm
  d = 13.0 nm: 1.020 / 1.012 nm
Sphere volume balance, height at d = R/2: 4.965 nm
Curvature length a/2: 0.025 nm
Temperature: 573 K
Thermal energy kT: 0.0494 eV
Surface energy (rough): 1.0 J/m2
Density (rough): 3.0 g/cm3
Volume per Al2O3 unit: 0.0564 nm3
Capillary energy per unit at R: 0.141 eV
Capillary energy / kT: 2.85
Size of Al2O3 unit: 0.384 nm
Target height / unit size: 2.61
Pressure: 0.1 Torr
Collision diameter (rough): 0.4 nm
Gas mean free path: 835 um
Open flux fraction at foot: 0.500
Exposure in saturation constants: 6.0
Unreacted share on open flat: 0.25 percent
Unreacted share at foot: 4.96 percent
PASS
```
